# Cooling time and mean cooling rate of a phase-change cell

**Question**

I am working on an exercise about the RESET operation of a phase-change memory cell. The current pulse has melted the active region, and the heating is then switched off. The cell is at 900 K at that moment, the surroundings stay at 300 K, and the cooling is exponential with a time constant of 2 ns. I have to find how long the cell takes to reach 600 K, and its mean cooling rate on the way.

I have tried two things, and they disagree:

- The initial cooling rate is $(900-300)\ \text{K}/2\ \text{ns}=3.0\times10^{11}$ K/s. At that rate, a drop of 300 K takes 1.0 ns.
- The time constant is 2 ns and the drop is 300 K, so the mean rate should be $300\ \text{K}/2\ \text{ns}=1.5\times10^{11}$ K/s.

I also wondered about writing $T=900\ \text{K}\times e^{-t/\tau}$, but that goes to zero and not to 300 K. What is the right way to do this, and does the answer tell me whether the cell ends up amorphous?

**Answer**

Your first attempt keeps the initial rate although the rate falls as the cell cools. Your second divides by the time constant, which is not the time taken to reach 600 K. Both problems disappear if you start from the heat balance.

**From the heat balance to the temperature curve**

Describe the active region by a single temperature $T$, a constant heat capacity $C$ and a constant thermal conductance $G$ to surroundings at fixed temperature $T_a$. Assume that the heating stops abruptly and that no latent heat is released between 900 and 600 K. The stored heat then changes only through the loss to the surroundings:

$$
C\frac{dT}{dt}=-G\,(T-T_a).
$$

The minus sign says that a cell hotter than its surroundings cools. Divide by $C$ and define $\tau=C/G$:

$$
\frac{dT}{dt}=-\frac{T-T_a}{\tau}.
$$

The loss depends on the excess temperature $\theta=T-T_a$, so use that as the variable. Since $T_a$ is constant, $d\theta/dt=dT/dt$, and

$$
\frac{d\theta}{\theta}=-\frac{dt}{\tau}.
$$

Integrate from time zero, when $\theta=\theta_0=T_0-T_a$, to time $t$:

$$
\ln\frac{\theta(t)}{\theta_0}=-\frac{t}{\tau}
\quad\Longrightarrow\quad
T(t)=T_a+(T_0-T_a)\,e^{-t/\tau}.
$$

It is the excess that decays exponentially, not the absolute temperature. This is why your third expression has the wrong final value.

As a concrete model, take the round values $C=2$ fJ/K and $G=1$ µW/K. Then

$$
\tau=\frac{2\times10^{-15}\ \text{J/K}}{1\times10^{-6}\ \text{W/K}}
=2\times10^{-9}\ \text{s}=2\ \text{ns}.
$$

Holding this cell steadily at 900 K takes a power $G\theta_0=1\ \text{µW/K}\times600\ \text{K}=600$ µW. The cooling after an abrupt switch-off depends on $C$ and $G$ only through their ratio $\tau$.

**The time to reach 600 K**

Call the end temperature $T_1$, its excess $\theta_1=T_1-T_a$, and the time at which it is reached $t_1$. Setting $\theta(t_1)=\theta_1$ in the logarithmic form gives $\ln(\theta_1/\theta_0)=-t_1/\tau$. Multiply by $-\tau$ and use $-\ln(\theta_1/\theta_0)=\ln(\theta_0/\theta_1)$:

$$
t_1=\tau\ln\frac{T_0-T_a}{T_1-T_a}.
$$

Here the excess falls from 600 K to 300 K, so it halves:

$$
t_1=2\ \text{ns}\times\ln\frac{600}{300}
=2\ \text{ns}\times0.6931=1.386\ \text{ns}\approx1.4\ \text{ns}.
$$

**The mean cooling rate**

Count the cooling rate as positive, $r=-dT/dt$. Its average over time is

$$
\bar r=\frac{1}{t_1}\int_0^{t_1}\left(-\frac{dT}{dt}\right)dt
=\frac{T_0-T_1}{t_1},
$$

because the integral of a derivative is the difference of the end values. The mean rate is therefore the total drop divided by the time actually taken:

$$
\bar r=\frac{300\ \text{K}}{1.386\times10^{-9}\ \text{s}}
=2.16\times10^{11}\ \text{K/s}\approx2.2\times10^{11}\ \text{K/s}.
$$

Keep the unrounded time in this division. If you insert 1.4 ns, you get $2.14\times10^{11}$ K/s, which rounds to 2.1 instead of 2.2.

**Why your two estimates miss**

The instantaneous rate is $r=\theta/\tau$. It is $3.0\times10^{11}$ K/s at 900 K and has dropped to $1.5\times10^{11}$ K/s at 600 K. Using the initial value throughout makes the cooling too fast, hence your 1.0 ns.

Your second value, $1.5\times10^{11}$ K/s, equals the instantaneous rate at the end. That is a coincidence of these temperatures: the drop $T_0-T_1$ happens to equal the remaining excess $T_1-T_a$, both being 300 K. It is not the mean.

Averaging the two end rates gives $2.25\times10^{11}$ K/s, which is close but still too high. The reason is the shape of $r(t)=(\theta_0/\tau)e^{-t/\tau}$. Its second derivative, $r/\tau^2$, is positive, so the curve lies below the straight line joining its end points. The time average of that straight line is the plain average of the end rates, so the true time average must be smaller.

You can see the same thing by splitting the interval at 750 K, where the excess is 450 K:

$$
t_{900\to750}=\tau\ln\frac{600}{450}=0.575\ \text{ns},\qquad
t_{750\to600}=\tau\ln\frac{450}{300}=0.811\ \text{ns}.
$$

The two temperature drops are equal, but the second takes longer because the heat loss has become weaker.

**Two limits**

First let the drop $\Delta=T_0-T_1$ be small compared with $\theta_0$. Since $\theta_1=\theta_0-\Delta$,

$$
t_1=-\tau\ln\left(1-\frac{\Delta}{\theta_0}\right)
=\tau\left(\frac{\Delta}{\theta_0}+\frac{\Delta^2}{2\theta_0^2}+\cdots\right).
$$

The first term is your constant-rate estimate. It is good when $\Delta/\theta_0\ll1$, but here $\Delta/\theta_0=1/2$, and the later terms matter.

Now let $T_1$ approach $T_a$. The drop stays finite while the logarithm grows without bound, so $t_1\to\infty$ and $\bar r\to0$. A mean cooling rate therefore has a meaning only together with its temperature interval.

**What if the heating does not stop abruptly?**

A real pulse has a trailing edge of finite length. Suppose that the cell is in its steady state at $T_0$, and that the power then falls linearly to zero over a time $t_f$:

$$
P(t)=G\theta_0\left(1-\frac{t}{t_f}\right),\qquad 0\le t\le t_f.
$$

Adding $P$ to the heat balance and dividing by $C$ gives

$$
\frac{d\theta}{dt}+\frac{\theta}{\tau}
=\frac{\theta_0}{\tau}\left(1-\frac{t}{t_f}\right).
$$

Multiply by $e^{t/\tau}$, which turns the left side into the derivative of $\theta e^{t/\tau}$, and integrate from 0 to $t$:

$$
\theta(t)e^{t/\tau}-\theta_0
=\frac{\theta_0}{\tau}\int_0^t\left(1-\frac{s}{t_f}\right)e^{s/\tau}\,ds.
$$

The two integrals needed are

$$
\frac1\tau\int_0^t e^{s/\tau}ds=e^{t/\tau}-1,\qquad
\frac1\tau\int_0^t s\,e^{s/\tau}ds=t\,e^{t/\tau}-\tau\left(e^{t/\tau}-1\right),
$$

the second by parts. Insert them, move $\theta_0$ to the right, where it cancels the $-1$ from the first integral, and multiply by $e^{-t/\tau}$:

$$
\theta(t)=\theta_0\left[1-\frac{t}{t_f}
+\frac{\tau}{t_f}\left(1-e^{-t/\tau}\right)\right].
$$

At the end of the ramp the first two terms cancel. For $t_f=1$ ns,

$$
\theta(t_f)=600\ \text{K}\times2\left(1-e^{-1/2}\right)=472.2\ \text{K},
$$

so the cell is still at 772.2 K. From there it cools without heating, and the earlier formula applies with this new starting excess:

$$
t_{\text{total}}=t_f+\tau\ln\frac{\theta(t_f)}{\theta_1}
=1\ \text{ns}+2\ \text{ns}\times\ln\frac{472.2}{300}=1.91\ \text{ns}.
$$

The mean rate, counted from the start of the ramp, falls to $1.57\times10^{11}$ K/s, about 27% below the value for abrupt switch-off. For $t_f\ll\tau$, the factor $(\tau/t_f)(1-e^{-t_f/\tau})$ tends to 1 and the abrupt result returns. The expression for $t_{\text{total}}$ holds if the cell is still at or above $T_1$ when the ramp ends. For a longer ramp that passes $T_1$ earlier, you have to solve $\theta(t)=\theta_1$ within the ramp itself.

**Does the cell become amorphous?**

The calculation does not decide that. RESET works if the melt cools through the temperatures where it could crystallize before much of it has done so. The cell spends 1.4 ns between 900 and 600 K if the heating stops abruptly, and 1.9 ns with the 1 ns ramp. You would have to compare the time that applies with the crystallization kinetics of the material, and also follow the cooling below 600 K if crystallization is still fast there.

The formulas do show what the thermal design controls. For fixed temperatures, $t_1\propto\tau$ and $\bar r\propto1/\tau$. Halving $C/G$ halves the time and doubles the mean rate, provided that the trailing edge of the pulse remains short compared with the new $\tau$.

The other assumptions also have limits. If crystallization does set in, its latent heat acts as a heat source and slows the cooling. If the ratio $C/G$ varies with temperature, the curve is no longer a single exponential, and the time follows from

$$
t_1=\int_{T_1}^{T_0}\frac{C(T)}{G(T)\,(T-T_a)}\,dT,
$$

which reduces to the logarithm above when $C/G$ is constant. If the temperature differs appreciably across the active region, each part has its own cooling history, and one mean rate does not describe them all.

The numerical output below gives the cooling times from direct integration of the heat balance, for the abrupt switch-off and for the ramp, next to the values from the formulas.

## Table of computed values

```
Start temperature: 900 K
End temperature: 600 K
Surroundings: 300 K
Heat capacity: 2.0 fJ/K
Thermal conductance: 1.0 uW/K
Time constant: 2.0 ns
Holding power at start temperature: 600 uW
Excess temperature at start: 600 K
Excess temperature at end: 300 K
Temperature drop: 300 K
Ratio of excess temperatures: 2.0
Logarithm of ratio: 0.6931
Cooling time, formula: 1.3863 ns
Cooling time, numerical integration: 1.3863 ns
Mean cooling rate, formula: 2.164e+11 K/s
Mean cooling rate, numerical integration: 2.164e+11 K/s
Instantaneous rate at start: 3.000e+11 K/s
Instantaneous rate at end: 1.500e+11 K/s
Plain average of end rates: 2.250e+11 K/s
Middle temperature: 750 K
Time in upper half of interval: 0.5754 ns
Time in lower half of interval: 0.8109 ns
Slip, initial rate kept: time 1.0000 ns
Slip, drop divided by time constant: 1.500e+11 K/s
Power ramp duration: 1.0 ns
Temperature at end of ramp: 772.2 K
Cooling time with ramp, formula: 1.9071 ns
Cooling time with ramp, numerical: 1.9071 ns
Mean cooling rate with ramp: 1.573e+11 K/s
```
